# The Thickest GaAs Film from a Gallium Charge in Molecular-Beam Epitaxy: verification in Python

```python
"""
Result under test: a gallium charge of mass m, evaporated completely from a
small cosine source at distance L below a facing wafer, grows at the centre
at most   h = m N_A a^3 / (4 pi M L^2)   of GaAs.
M: molar mass of Ga; a: cubic lattice constant of GaAs; N_A: Avogadro number.
The bound assumes cosine emission, straight flight and no Ga from the walls.
SI units inside the program; engineering units in the printed lines.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)
pi, kB = np.pi, const.k

# Inputs of the ideal problem
mass = 30e-3             # kg
molar_mass = 69.723e-3   # kg/mol, Ga
L = 0.20                 # m
a = 0.5653e-9            # m, GaAs near room temperature
wafer_radius = 0.025     # m

# Rough typical values, used for the neglected effects
R = 0.01                 # m, melt and crucible radius
melt_density = 5900.0    # kg/m^3, liquid Ga
growth_rate = 1e-6/3600  # m/s
T_cell, T_wafer, T_room = 1200.0, 873.0, 293.0   # K
p_arsenic = 1e-5*const.torr                      # Pa
T_arsenic = 300.0                                # K
cross_section = 1e-18                            # m^2
p_gallium_wafer = 4e-8*const.torr                # Pa, over pure liquid Ga
expansion = 6e-6                                 # 1/K

# Ideal result
atoms = mass*const.N_A/molar_mass
fluence = atoms/(pi*L**2)
site_density = 4/a**3
h = fluence/site_density
h_edge = h*(L**2/(L**2 + wafer_radius**2))**2


def axial_share(pattern):
    """On-axis fraction per steradian for an angular emission pattern."""
    total = quad(lambda t: 2*pi*np.sin(t)*pattern(t), 0, pi/2)[0]
    return pattern(0.0)/total


share_cosine = axial_share(np.cos)
share_uniform = axial_share(lambda t: 1.0)
assert abs(share_cosine*atoms/L**2/fluence - 1) < 1e-9
assert abs(share_uniform/share_cosine - 0.5) < 1e-9
h_uniform = share_uniform*atoms/L**2/site_density

# Effusing Maxwell gas: normal velocity is weighted by itself (Rayleigh law)
samples = 4_000_000
vx = rng.standard_normal(samples)
vy = rng.standard_normal(samples)
vz = np.sqrt(-2*np.log1p(-rng.random(samples)))
landing = L*np.sqrt(vx**2 + vy**2)/vz
small = 0.015
mc_centre = np.mean(landing < small)/(pi*small**2)
assert abs(mc_centre*pi*L**2 - 1) < 0.035


def profile(r):
    return L**2/(pi*(L**2 + r**2)**2)


ring_mc = np.mean((landing > 0.9*L) & (landing < 1.1*L))
ring_law = quad(lambda r: 2*pi*r*profile(r), 0.9*L, 1.1*L)[0]
assert abs(ring_mc/ring_law - 1) < 0.01

# Same atoms caught by a small disc tilted about the wafer centre
tilt = np.radians(30)
flight = L*np.cos(tilt)/(vx*np.sin(tilt) + vz*np.cos(tilt))
miss2 = (flight*vx)**2 + (flight*vy)**2 + (flight*vz - L)**2
mc_tilt = np.mean((flight > 0) & (miss2 < small**2))/(pi*small**2)
assert abs(mc_tilt*pi*L**2/np.cos(tilt) - 1) < 0.04
del vx, vy, vz, landing, flight, miss2

# Ga sites counted in a sphere, from primitive translation vectors
grid = np.arange(-30, 31)
i, j, k = np.meshgrid(grid, grid, grid, indexing="ij")
dist2 = ((j + k)**2 + (i + k)**2 + (i + j)**2)/4.0
sphere = 12.3            # radius in lattice constants
counted = np.count_nonzero(dist2 < sphere**2)/(4*pi/3*(sphere*a)**3)
assert abs(counted/site_density - 1) < 0.01

# Uniform disc source instead of a point
disc_quad = quad(lambda s: 2*pi*s*profile(s), 0, R)[0]/(pi*R**2)
disc_factor = L**2/(L**2 + R**2)
assert abs(disc_quad*pi*L**2/disc_factor - 1) < 1e-8


def escape_fraction(length, nodes=80):
    """Escape through a diffuse cylinder; length in units of its radius."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    x, w = length*(x + 1)/2, length*w/2

    def disc_to_disc(d):
        return (2 + d*d - d*np.sqrt(d*d + 4))/2

    def wall_to_disc(d):
        return ((d*d + 2)/np.sqrt(d*d + 4) - d)/2

    def wall_to_wall(d):
        return (1 - d*(d*d + 6)/(d*d + 4)**1.5)/2

    kernel = wall_to_wall(np.abs(x[:, None] - x[None, :]))*w
    escape = np.linalg.solve(np.eye(nodes) - kernel,
                             wall_to_disc(length - x))
    return disc_to_disc(length) + np.sum(w*2*wall_to_disc(x)*escape)


def trace_crucible(length, number):
    """Ray tracing: escaped fraction and squared sine of exit angles."""
    radius = np.sqrt(rng.random(number))
    x, y, z = radius, np.zeros(number), np.zeros(number)
    s2, phi = rng.random(number), 2*pi*rng.random(number)
    ux, uy = np.sqrt(s2)*np.cos(phi), np.sqrt(s2)*np.sin(phi)
    uz = np.sqrt(1 - s2)
    exits = []
    while x.size:
        q = np.maximum(ux**2 + uy**2, 1e-300)
        b = x*ux + y*uy
        c = np.minimum(x**2 + y**2 - 1, 0)
        t = (-b + np.sqrt(b*b - q*c))/q
        z_new = z + t*uz
        exits.append(1 - uz[z_new > length]**2)
        stay = (z_new >= 0) & (z_new <= length)
        x, y = (x + t*ux)[stay], (y + t*uy)[stay]
        z = z_new[stay]
        norm = np.hypot(x, y)
        x, y = x/norm, y/norm
        s2, phi = rng.random(x.size), 2*pi*rng.random(x.size)
        cn, st = np.sqrt(1 - s2), np.sqrt(s2)
        ux = -cn*x - st*np.cos(phi)*y
        uy = -cn*y + st*np.cos(phi)*x
        uz = st*np.sin(phi)
    exits = np.concatenate(exits)
    return exits.size/number, exits


depth = mass/melt_density/(pi*R**2)
W_end = escape_fraction(depth/R)
W_mc, exit_s2 = trace_crucible(depth/R, 1_000_000)
assert abs(W_mc - W_end) < 0.004
cone = 0.01              # squared sine of the half-angle of a narrow cone
peaking_mc = np.mean(exit_s2 < cone)/cone   # equals 1 for a cosine source
# finite cone and counting noise allow a few per cent
assert abs(peaking_mc*W_end - 1) < 0.07

# Average over the emptying of the crucible
node, weight = np.polynomial.legendre.leggauss(12)
sink = depth*(node + 1)/2
W = np.array([escape_fraction(s/R) for s in sink])
low = np.sum(weight/2*L**2/(W*((L + sink)**2 + R**2)))
high = np.sum(weight/2*L**2/(W*(L**2 + R**2)))
assert 1 < low < high

# Evaporation flux of a vapour in equilibrium, checked by velocity integral
m_atom = molar_mass/const.N_A


def evaporation_flux(p, T):
    return p/np.sqrt(2*pi*m_atom*kB*T)


v0 = np.sqrt(kB*T_wafer/m_atom)
mean_normal = v0*quad(lambda u: u*np.exp(-u*u/2)/np.sqrt(2*pi), 0, 12)[0]
flux_quad = p_gallium_wafer/(kB*T_wafer)*mean_normal
flux_back = evaporation_flux(p_gallium_wafer, T_wafer)
assert abs(flux_quad/flux_back - 1) < 1e-8

# Sizes of the remaining neglected effects
arrival = growth_rate*site_density
desorbed = flux_back/arrival
path_arsenic = kB*T_arsenic/(p_arsenic*cross_section)
scattered = 1 - np.exp(-L/path_arsenic)
melt_flux = arrival*(L**2 + R**2)/R**2
p_cell = melt_flux*np.sqrt(2*pi*m_atom*kB*T_cell)
path_cell = kB*T_cell/(np.sqrt(2)*p_cell*cross_section)
a_hot = a*(1 + expansion*(T_wafer - T_room))
h_cooled = fluence*a_hot**2*a/4   # hot cell area, cold cell height

assert abs(h*1e6 - 93) < 0.5


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Ga charge", f"{mass*1e3:.0f}", "g")
show("Ga molar mass", f"{molar_mass*1e3:.3f}", "g/mol")
show("source-wafer distance", f"{L*100:.0f}", "cm")
show("GaAs lattice constant", f"{a*1e9:.4f}", "nm")
show("amount of Ga", f"{mass/molar_mass:.4f}", "mol")
show("Ga atoms", f"{atoms:.4e}")
show("centre fluence", f"{fluence*1e-4:.4e}", "cm^-2")
show("Ga site density in GaAs", f"{site_density*1e-6:.4e}", "cm^-3")
show("site density counted in sphere", f"{counted*1e-6:.3e}", "cm^-3")
show("MAXIMUM CENTRE THICKNESS", f"{h*1e6:.2f}", "um")
show("same in millimetres", f"{h*1e3:.4f}", "mm")
show("thickness, uniform half-space emission", f"{h_uniform*1e6:.2f}", "um")
show("wafer radius", f"{wafer_radius*100:.1f}", "cm")
show("thickness at wafer edge", f"{h_edge*1e6:.2f}", "um")
show("tilt angle", f"{np.degrees(tilt):.0f}", "deg")
show("centre thickness when tilted", f"{h*np.cos(tilt)*1e6:.2f}", "um")
show("random-flight centre fluence / formula", f"{mc_centre*pi*L**2:.3f}")
show("random-flight ring share", f"{ring_mc:.4f}")
show("ring share from radial law", f"{ring_law:.4f}")
show("growth rate (rough)", f"{growth_rate*3600e6:.1f}", "um/h")
show("growth time", f"{h/growth_rate/3600:.1f}", "h")
show("melt radius (rough)", f"{R*100:.1f}", "cm")
show("liquid Ga density (rough)", f"{melt_density/1000:.1f}", "g/cm^3")
show("thickness with disc source", f"{h*disc_factor*1e6:.2f}", "um")
show("initial melt depth", f"{depth*100:.2f}", "cm")
show("escape fraction, crucible nearly empty", f"{W_end:.4f}")
show("same by ray tracing", f"{W_mc:.4f}")
show("axial peaking by ray tracing", f"{peaking_mc:.3f}")
show("inverse escape fraction", f"{1/W_end:.3f}")
show("thickness with crucible, lower", f"{h*low*1e6:.1f}", "um")
show("thickness with crucible, upper", f"{h*high*1e6:.1f}", "um")
show("arsenic pressure (rough)", f"{p_arsenic/const.torr:.0e}", "Torr")
show("arsenic gas temperature (rough)", f"{T_arsenic:.0f}", "K")
show("cross-section (rough)", f"{cross_section*1e4:.0e}", "cm^2")
show("mean free path in arsenic", f"{path_arsenic*100:.0f}", "cm")
show("scattered share of beam", f"{scattered*100:.1f}", "%")
show("wafer temperature (rough)", f"{T_wafer:.0f}", "K")
show("Ga pressure at wafer temperature (rough)",
     f"{p_gallium_wafer/const.torr:.0e}", "Torr")
show("Ga arrival flux", f"{arrival*1e-4:.2e}", "cm^-2 s^-1")
show("Ga re-evaporation flux", f"{flux_back*1e-4:.2e}", "cm^-2 s^-1")
show("re-evaporated share", f"{desorbed*100:.2f}", "%")
show("cell temperature (rough)", f"{T_cell:.0f}", "K")
show("Ga pressure needed in cell", f"{p_cell/const.torr:.2e}", "Torr")
show("mean free path in equilibrium Ga vapour", f"{path_cell*100:.1f}", "cm")
show("expansion coefficient (rough)", f"{expansion:.0e}", "1/K")
show("room temperature", f"{T_room:.0f}", "K")
show("thickness after cooling", f"{h_cooled*1e6:.2f}", "um")
print("success")
```

Running it gives:

```
Ga charge: 30 g
Ga molar mass: 69.723 g/mol
source-wafer distance: 20 cm
GaAs lattice constant: 0.5653 nm
amount of Ga: 0.4303 mol
Ga atoms: 2.5912e+23
centre fluence: 2.0620e+20 cm^-2
Ga site density in GaAs: 2.2142e+22 cm^-3
site density counted in sphere: 2.214e+22 cm^-3
MAXIMUM CENTRE THICKNESS: 93.12 um
same in millimetres: 0.0931 mm
thickness, uniform half-space emission: 46.56 um
wafer radius: 2.5 cm
thickness at wafer edge: 90.28 um
tilt angle: 30 deg
centre thickness when tilted: 80.65 um
random-flight centre fluence / formula: 1.001
random-flight ring share: 0.1002
ring share from radial law: 0.1000
growth rate (rough): 1.0 um/h
growth time: 93.1 h
melt radius (rough): 1.0 cm
liquid Ga density (rough): 5.9 g/cm^3
thickness with disc source: 92.89 um
initial melt depth: 1.62 cm
escape fraction, crucible nearly empty: 0.5639
same by ray tracing: 0.5646
axial peaking by ray tracing: 1.703
inverse escape fraction: 1.773
thickness with crucible, lower: 118.9 um
thickness with crucible, upper: 129.5 um
arsenic pressure (rough): 1e-05 Torr
arsenic gas temperature (rough): 300 K
cross-section (rough): 1e-14 cm^2
mean free path in arsenic: 311 cm
scattered share of beam: 6.2 %
wafer temperature (rough): 873 K
Ga pressure at wafer temperature (rough): 4e-08 Torr
Ga arrival flux: 6.15e+14 cm^-2 s^-1
Ga re-evaporation flux: 5.70e+12 cm^-2 s^-1
re-evaporated share: 0.93 %
cell temperature (rough): 1200 K
Ga pressure needed in cell: 2.03e-03 Torr
mean free path in equilibrium Ga vapour: 4.3 cm
expansion coefficient (rough): 6e-06 1/K
room temperature: 293 K
thickness after cooling: 93.77 um
success
```
